# Streaming motion in GaAs: why the mean velocity ignores the field: a numerical check

```python
"""Ideal streaming motion of an electron in GaAs.

Result under test: an electron accelerated from rest by a field F, which
emits an optical phonon of energy E0 at once on reaching kinetic energy E0
and restarts from rest, has the long-time mean velocity
    v_av = v0 / 2,   v0 = sqrt(2 E0 / m),   for every field F.
Symbols: m effective mass, p0 = sqrt(2 m E0) threshold momentum,
T = p0 / (e F) flight time, d = E0 / (e F) flight length.
Polar emission rate in a cold lattice: G * acosh(s) / s, s = p / p0 > 1.
All internal quantities are in SI units unless scaled by p0, T and E0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

e, hbar, kB, eps0 = const.e, const.hbar, const.k, const.epsilon_0
mass_ratio = 0.067
phonon_meV = 36.0
m = mass_ratio * const.m_e
E0 = phonon_meV * 1e-3 * e
omega = E0 / hbar
p0 = np.sqrt(2 * m * E0)
v0 = np.sqrt(2 * E0 / m)
v_av = v0 / 2
KV_CM = 1e5                     # V/m in one kV/cm
fields = [0.1, 0.3, 1.0]        # kV/cm

# Rough typical values for GaAs, used only to size neglected effects
kappa_static, kappa_high = 12.9, 10.9
nonparabolicity = 0.6           # 1/eV
valley_meV = 300.0
gap_eV = 1.5
mobility_cold = 1e5             # cm2/Vs near 77 K, light doping
density_cm3 = 1e15


def flight_time(field):
    return p0 / (e * field * KV_CM)


def ideal_path(field, total_time, dt, px=0.0, pt=0.0):
    """Step the equation of motion; reset momentum at the threshold."""
    force = e * field * KV_CM
    kick = force * dt
    limit = 2 * m * E0
    x = 0.0
    path = []
    for _ in range(int(total_time / dt)):
        x += (px + 0.5 * kick) / m * dt
        px += kick
        if px * px + pt * pt >= limit:
            px = pt = 0.0
        path.append(x)
    return dt * np.arange(1, len(path) + 1), np.array(path)


# Field independence, with the same time step at all fields
simulated = []
for field in fields:
    times, path = ideal_path(field, 800e-12, 2e-15)
    simulated.append(path[-1] / times[-1])
    # unfinished last flight and finite time step stay below 1 percent
    assert abs(simulated[-1] / v_av - 1) < 0.01

# A start against the force with sideways momentum is forgotten
times, path = ideal_path(1.0, 800e-12, 2e-15, -0.5 * p0, 0.6 * p0)
v_other_start = path[-1] / times[-1]
assert abs(v_other_start / v_av - 1) < 0.01

# Largest lag behind uniform motion: v0 T / 8
times, path = ideal_path(1.0, 3 * flight_time(1.0), 1e-16)
lag_seen = np.max(np.abs(path - v_av * times))
lag_bound = v0 * flight_time(1.0) / 8
assert abs(lag_seen / lag_bound - 1) < 0.01

# Nonparabolic band: average group velocity over one flight
a = nonparabolicity / e
p_np = np.sqrt(2 * m * E0 * (1 + a * E0))


def group_velocity(p):
    return p / (m * np.sqrt(1 + 2 * a * p * p / m))


v_np = quad(lambda s: group_velocity(s * p_np), 0, 1)[0]
assert abs(v_np / (v_av / np.sqrt(1 + a * E0)) - 1) < 1e-8

# Polar emission: closed rate against the golden-rule angular integral
coupling = 1 / kappa_high - 1 / kappa_static
G = e**2 * omega * coupling / (2 * np.pi * eps0 * hbar * v0)
for s in (1.1, 1.5, 2.5):
    k, k_new = s * p0 / hbar, np.sqrt(s * s - 1) * p0 / hbar
    angular = quad(lambda c: k * k / (k * k + k_new**2
                                      - 2 * k * k_new * c), -1, 1)[0]
    strength = e**2 * hbar * omega * coupling / (2 * eps0)
    golden = strength * m * k_new * angular / (2 * np.pi * hbar**3 * k * k)
    assert abs(golden / (G * np.arccosh(s) / s) - 1) < 1e-7


def polar_streaming(GT, seed, electrons=2000, steps=400, flights=30):
    """Monte Carlo, momentum in p0, time in T, energy in E0.

    Returns mean velocity / v0, top energy and final mean energy.
    """
    rng = np.random.default_rng(seed)
    px, pt = rng.random(electrons), np.zeros(electrons)
    dt = 1.0 / steps
    total, count, top = 0.0, 0, 0.0
    for step in range(steps * flights):
        if step >= 10 * steps:
            total += px.mean() + 0.5 * dt
            count += 1
        px += dt
        energy = px * px + pt * pt
        top = max(top, energy.max())
        above = np.nonzero(energy > 1.0)[0]
        if above.size == 0:
            continue
        k = np.sqrt(energy[above])
        chance = -np.expm1(-GT * np.arccosh(k) / k * dt)
        hit = rng.random(above.size) < chance
        chosen, k = above[hit], k[hit]
        if chosen.size == 0:
            continue
        k_new = np.sqrt(k * k - 1)
        # weight 1/q^2: q^2 is log-uniform between its two limits
        low, high = (k - k_new)**2, (k + k_new)**2
        q2 = low * (high / low)**rng.random(chosen.size)
        cos_t = (k * k + k_new**2 - q2) / (2 * k * k_new)
        cos_t = np.clip(cos_t, -1, 1)
        sin_t = np.sqrt(1 - cos_t**2)
        phi = 2 * np.pi * rng.random(chosen.size)
        new_px = k_new * (cos_t * px[chosen] / k
                          + sin_t * np.cos(phi) * pt[chosen] / k)
        px[chosen] = new_px
        pt[chosen] = np.sqrt(np.maximum(k_new**2 - new_px**2, 0))
    return total / count, top, np.mean(px * px + pt * pt)


polar = [polar_streaming(G * flight_time(f), 10 + i)
         for i, f in enumerate(fields)]
fast = polar_streaming(1e5, 20)
# finite time step lets the threshold be passed by up to 1/400
assert abs(fast[0] / 0.5 - 1) < 0.01
excess = [result[0] / 0.5 - 1 for result in polar]
assert 0 < excess[0] < excess[1] < excess[2]

# Field above which losses cannot balance the gain at any energy
best = minimize_scalar(lambda s: -np.arccosh(s) / s**2,
                       bounds=(1.0, 4.0), method="bounded")
field_critical = G * flight_time(1.0) * (-best.fun) / 2
runaway = polar_streaming(G * flight_time(2 * field_critical), 30)
assert runaway[2] > 10 and polar[2][2] < 2

# Other neglected effects
absorb_mean = quad(lambda s: np.arcsinh(s) / s if s > 0 else 1.0, 0, 1)[0]
occupation = {t: 1 / np.expm1(E0 / (kB * t)) for t in (77, 300)}
tau_cold = mobility_cold * 1e-4 * m / e
states_cm3 = (p0 / hbar)**3 / (3 * np.pi**2) * 1e-6

print(f"effective mass: {mass_ratio} m_e")
print(f"phonon energy: {phonon_meV:.0f} meV")
print(f"threshold momentum p0: {p0:.3e} kg m/s")
print(f"peak velocity v0: {v0 * 100:.3e} cm/s")
print(f"ideal mean velocity v0/2: {v_av * 100:.3e} cm/s")
print(f"ideal mean velocity v0/2: {v_av:.3e} m/s")
for i, f in enumerate(fields):
    T = flight_time(f)
    length = E0 / (e * f * KV_CM)
    print(f"--- field {f} kV/cm")
    print(f"flight time: {T * 1e12:.2f} ps")
    print(f"flight length: {length * 1e9:.0f} nm")
    print(f"stepped ideal velocity: {simulated[i] * 100:.3e} cm/s")
    print(f"G T (dimensionless): {G * T:.1f}")
    print(f"polar emission velocity: {polar[i][0] * v0 * 100:.2e} cm/s")
    print(f"excess over ideal: {100 * excess[i]:.1f} %")
    print(f"top energy in run: {polar[i][1] * phonon_meV:.0f} meV")
    for t in (77, 300):
        number = occupation[t] * G * T * absorb_mean
        print(f"absorptions per flight at {t} K: {number:.2f}")
    print(f"relaxing collisions per flight: {T / tau_cold:.2f}")
print("--- further checks and sizes")
print(f"velocity, other start, 1 kV/cm: {v_other_start * 100:.3e} cm/s")
print(f"largest lag seen, 1 kV/cm: {lag_seen * 1e9:.1f} nm")
print(f"lag bound v0 T/8, 1 kV/cm: {lag_bound * 1e9:.1f} nm")
print(f"nonparabolicity (rough): {nonparabolicity} 1/eV")
print(f"nonparabolic mean velocity: {v_np * 100:.3e} cm/s")
print(f"dielectric constants (rough): {kappa_static}, {kappa_high}")
print(f"emission prefactor G: {G * 1e-12:.2f} 1/ps")
print(f"fast-emission limit, v/v0: {fast[0]:.4f}")
print(f"critical field: {field_critical:.2f} kV/cm")
print(f"mean energy after run at twice that: "
      f"{runaway[2] * phonon_meV * 1e-3:.1f} eV (model only)")
print(f"upper valleys (rough): {valley_meV:.0f} meV")
print(f"gap (rough): {gap_eV} eV; drop per flight / gap: "
      f"{phonon_meV * 1e-3 / gap_eV:.3f}")
print(f"cold mobility (rough): {mobility_cold:.0e} cm2/Vs")
print(f"relaxation time from it: {tau_cold * 1e12:.2f} ps")
print(f"density {density_cm3:.0e} cm^-3, mean filling below E0: "
      f"{density_cm3 / states_cm3:.4f}")
print("every check passed")
```

Printed output:

```
effective mass: 0.067 m_e
phonon energy: 36 meV
threshold momentum p0: 2.653e-26 kg m/s
peak velocity v0: 4.347e+07 cm/s
ideal mean velocity v0/2: 2.174e+07 cm/s
ideal mean velocity v0/2: 2.174e+05 m/s
--- field 0.1 kV/cm
flight time: 16.56 ps
flight length: 3600 nm
stepped ideal velocity: 2.164e+07 cm/s
G T (dimensionless): 129.7
polar emission velocity: 2.25e+07 cm/s
excess over ideal: 3.4 %
top energy in run: 55 meV
absorptions per flight at 77 K: 0.55
absorptions per flight at 300 K: 40.94
relaxing collisions per flight: 4.35
--- field 0.3 kV/cm
flight time: 5.52 ps
flight length: 1200 nm
stepped ideal velocity: 2.173e+07 cm/s
G T (dimensionless): 43.2
polar emission velocity: 2.32e+07 cm/s
excess over ideal: 6.9 %
top energy in run: 85 meV
absorptions per flight at 77 K: 0.18
absorptions per flight at 300 K: 13.65
relaxing collisions per flight: 1.45
--- field 1.0 kV/cm
flight time: 1.66 ps
flight length: 360 nm
stepped ideal velocity: 2.175e+07 cm/s
G T (dimensionless): 13.0
polar emission velocity: 2.54e+07 cm/s
excess over ideal: 16.8 %
top energy in run: 223 meV
absorptions per flight at 77 K: 0.05
absorptions per flight at 300 K: 4.09
relaxing collisions per flight: 0.43
--- further checks and sizes
velocity, other start, 1 kV/cm: 2.171e+07 cm/s
largest lag seen, 1 kV/cm: 90.0 nm
lag bound v0 T/8, 1 kV/cm: 90.0 nm
nonparabolicity (rough): 0.6 1/eV
nonparabolic mean velocity: 2.151e+07 cm/s
dielectric constants (rough): 12.9, 10.9
emission prefactor G: 7.83 1/ps
fast-emission limit, v/v0: 0.5005
critical field: 2.90 kV/cm
mean energy after run at twice that: 9.5 eV (model only)
upper valleys (rough): 300 meV
gap (rough): 1.5 eV; drop per flight / gap: 0.024
cold mobility (rough): 1e+05 cm2/Vs
relaxation time from it: 3.81 ps
density 1e+15 cm^-3, mean filling below E0: 0.0019
every check passed
```
